**Mean-field transition of polar cells with tunnelling**

For cells with tunnelling term $\Gamma$ and coupling energy $-Jm^2/2$, where $m$ is the mean of $\sigma_z$, the program tests $\tanh(\Gamma/kT_c)=\Gamma/J$ and the absence of order for $\Gamma\ge J$. It asserts that direct minimization over one-cell density matrices gives the derived order parameter and free energy, and that thermal averages of diagonalized 2×2 cells give the same transition temperature. At three points well away from the transition, clusters of 100 and 200 equally coupled cells, extrapolated in $1/N$, must agree with the mean-field order and free energy. A weakly coupled particle of 1 u in a double well must obey the transition law when all its computed levels are included. The output shows $T_c$ falling from 696 K at $\Gamma=0$ to 361 K at $\Gamma=57$ meV for $J=60$ meV, with no transition at 60 meV. For a rough hafnia-like cell it gives a tunnelling term of about $5\times10^{-26}$ meV, far too small to matter. Thermal motion in the full double well, fluctuations on a six-neighbour tree and a depolarizing field from incomplete electrode screening (modelled as 0.1 nm of dielectric), each taken alone, lower the 696 K to 655, 572 and 436 K.

## Numerical check

```python
"""
Mean-field polar two-level cells with tunnelling.
Energy per cell: -Gamma <sigma_x> - J m^2/2, where m = <sigma_z>.
Result under test: tanh(Gamma/kTc) = Gamma/J for Gamma < J,
and m = 0 at every temperature for Gamma >= J.
Gamma: tunnelling term (half the splitting of a free cell); J: coupling;
kT: thermal energy; m: order parameter, between -1 and 1.
Tests use J = 1 unless stated; the worked example uses meV, nm and K.
The double well is V0 (1 - q^2)^2 with q = x/a.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import entr, gammaln, logsumexp

MEV = const.e * 1e-3
K_B = const.k / MEV                      # meV per kelvin


# ---------- derived formulas ----------
def critical_kT(gamma, J):
    """Thermal energy at the transition; zero if there is none."""
    if gamma >= J:
        return 0.0
    return J if gamma == 0 else gamma / np.arctanh(gamma / J)


def bloch_length(J, kT):
    """Nonzero root of r = tanh(J r/kT), or zero if none exists."""
    if kT == 0:
        return 1.0
    if kT >= J:
        return 0.0
    return brentq(lambda r: r - np.tanh(J * r / kT), 1e-6, 1.0, xtol=1e-14)


def order(gamma, J, kT):
    return np.sqrt(max(bloch_length(J, kT)**2 - (gamma / J)**2, 0.0))


def free_energy(m, gamma, J, kT):
    level = np.sqrt(gamma**2 + (J * m)**2)
    return J * m**2 / 2 - kT * np.logaddexp(level / kT, -level / kT)


def landau_coefficients(gamma, J, kT):
    x = gamma / kT
    A = J * (1 - J / gamma * np.tanh(x))
    B = J**4 * (np.tanh(x) - x / np.cosh(x)**2) / (2 * gamma**3)
    return A, B


# ---------- direct minimization over density matrices ----------
def minimized_cell(gamma, J, kT):
    """Return <sigma_x>, |<sigma_z>| and f at the minimum."""
    def f(v):
        r = np.tanh(v[0])
        x, z = r * np.cos(v[1]), r * np.sin(v[1])
        entropy = entr((1 + r) / 2) + entr((1 - r) / 2)
        return -gamma * x - J * z**2 / 2 - kT * entropy
    lengths = np.linspace(0.01, 12, 240)
    angles = np.linspace(0, np.pi / 2, 91)
    grid = f(np.meshgrid(lengths, angles, indexing="ij"))
    i, j = np.unravel_index(np.argmin(grid), grid.shape)
    best = minimize(f, [lengths[i], angles[j]], method="Nelder-Mead",
                    options=dict(xatol=1e-7, fatol=1e-15, maxiter=3000))
    r = np.tanh(best.x[0])
    return r * np.cos(best.x[1]), abs(r * np.sin(best.x[1])), best.fun


for gamma, kT in [(0.5, 0.4), (0.5, 0.85), (0.5, 0.95), (0.9, 0.5),
                  (0.9, 0.7), (1.05, 0.1), (1.5, 0.3)]:
    sx, sz, f_min = minimized_cell(gamma, 1.0, kT)
    m = order(gamma, 1.0, kT)
    assert abs(sz - m) < 1e-4
    assert abs(f_min - free_energy(m, gamma, 1.0, kT)) < 1e-8
    assert (sz > 0.01) == (kT < critical_kT(gamma, 1.0))
    if m > 0:
        assert abs(sx - gamma) < 1e-4


# ---------- thermal average of a diagonalized 2x2 cell ----------
def cell_polarization(gamma, field, kT):
    energy, state = np.linalg.eigh([[-field, -gamma], [-gamma, field]])
    weight = np.exp(-(energy - energy[0]) / kT)
    return (weight @ (state[0]**2 - state[1]**2)) / weight.sum()


tiny = 1e-4
for gamma in (0.1, 0.5, 0.9, 0.99):
    numeric = brentq(
        lambda kT: cell_polarization(gamma, tiny, kT) / tiny - 1, 0.05, 2)
    assert abs(numeric - critical_kT(gamma, 1.0)) < 1e-6

trial_orders = np.linspace(0.01, 1, 40)
for kT in np.geomspace(0.005, 3, 30):
    for gamma in (1.0, 1.001, 1.3):
        assert all(cell_polarization(gamma, m, kT) < m for m in trial_orders)
assert cell_polarization(0.98, 0.05, 0.05) > 0.05   # control: order grows


# ---------- finite clusters with every pair coupled ----------
def cluster(N, gamma, J, kT):
    """Mean squared polarization and free energy per cell, all spin sectors."""
    energies, log_count, squares = [], [], []
    for S in np.arange(N % 2, N + 1, 2) / 2:
        M = np.arange(-S, S + 0.5)
        ladder = np.sqrt(S * (S + 1) - M[:-1] * (M[:-1] + 1))
        H = np.diag(-2 * J * M**2 / N)
        H = H - gamma * (np.diag(ladder, 1) + np.diag(ladder, -1))
        energy, state = np.linalg.eigh(H)
        k = N / 2 - S
        count = (gammaln(N + 1) - gammaln(k + 1) - gammaln(N - k + 1)
                 + np.log((N - 2 * k + 1) / (N - k + 1)))
        energies.append(energy)
        log_count.append(np.full(len(M), count))
        squares.append((4 * M**2 / N**2) @ state**2)
    logs = np.concatenate(log_count) - np.concatenate(energies) / kT
    log_Z = logsumexp(logs)
    return np.exp(logs - log_Z) @ np.concatenate(squares), -kT * log_Z / N


cluster_report = []
for gamma, kT in [(0.5, 0.4), (0.5, 1.3), (1.5, 0.1)]:
    small, large = (np.array(cluster(N, gamma, 1.0, kT)) for N in (100, 200))
    square, f_limit = 2 * large - small       # removes the 1/N correction
    m = order(gamma, 1.0, kT)
    assert abs(square - m**2) < 5e-3
    assert abs(f_limit - free_energy(m, gamma, 1.0, kT)) < 1e-3
    cluster_report.append((gamma, kT, large[0], square, m**2))

# ---------- Landau expansion and small-tunnelling law ----------
for gamma, kT in [(0.5, 0.8), (0.9, 0.6), (1.2, 0.3)]:
    series = mp.taylor(lambda u: u / 2 - kT * mp.log(
        2 * mp.cosh(mp.sqrt(gamma**2 + u) / kT)), 0, 2)
    A, B = landau_coefficients(gamma, 1.0, kT)
    assert abs(2 * series[1] - A) < 1e-7 and abs(4 * series[2] - B) < 1e-6
    assert B > 0
near = 0.999 * critical_kT(0.5, 1.0)
A, B = landau_coefficients(0.5, 1.0, near)
assert abs(np.sqrt(-A / B) / order(0.5, 1.0, near) - 1) < 0.01
assert abs((1 - critical_kT(0.05, 1.0)) / (0.05**2 / 3) - 1) < 0.01

# ---------- double well: rough hafnia-like cell ----------
BARRIER = 300.0                          # meV
HALF_DISTANCE = 0.05                     # nm
CELL_MASS = 64.0                         # u, four oxygen atoms


def well_grid(mass, n):
    """Half-line grid: q, potential and hopping energy in meV."""
    step = 2.0 / n
    q = (np.arange(n) + 0.5) * step
    length = step * HALF_DISTANCE * 1e-9
    hop = const.hbar**2 / (2 * mass * const.atomic_mass * length**2) / MEV
    return q, BARRIER * (1 - q**2)**2, hop


def parity_levels(mass, n=1000, count=120):
    """Even and odd levels with the matrix elements of q between them."""
    q, potential, hop = well_grid(mass, n)
    result = []
    for sign in (-1, 1):                 # even, odd
        diagonal = potential + 2 * hop
        diagonal[0] += sign * hop
        result.append(eigh_tridiagonal(
            diagonal, np.full(n - 1, -hop), select="i",
            select_range=(0, count - 1)))
    (even, v_even), (odd, v_odd) = result
    return even, odd, v_even.T @ (q[:, None] * v_odd)


def static_response(levels, kT):
    """Isothermal response of <q> to a field coupled to q, in 1/meV."""
    even, odd, q_matrix = levels
    base = min(even[0], odd[0])
    w_even, w_odd = np.exp(-(even - base) / kT), np.exp(-(odd - base) / kT)
    gap = odd[None, :] - even[:, None]
    close = np.abs(gap) < 1e-6 * kT
    ratio = np.where(close, w_even[:, None] / kT,
                     (w_even[:, None] - w_odd[None, :])
                     / np.where(close, 1.0, gap))
    return 2 * np.sum(q_matrix**2 * ratio) / (w_even.sum() + w_odd.sum())


def precise_tunnelling(mass, n):
    """Half the lowest splitting in meV, with 60-digit arithmetic."""
    _, potential, hop = well_grid(mass, n)
    t = mp.mpf(float(hop))
    lowest = []
    for sign in (-1, 1):
        start = potential + 2 * hop
        start[0] += sign * hop
        _, vector = eigh_tridiagonal(start, np.full(n - 1, -hop),
                                     select="i", select_range=(0, 0))
        v = [mp.mpf(float(c)) for c in vector[:, 0]]
        d = [mp.mpf(float(p)) + 2 * t for p in potential]
        d[0] += sign * t

        def rayleigh(u):
            top = sum(a * c * c for a, c in zip(d, u))
            top -= 2 * t * sum(a * b for a, b in zip(u[:-1], u[1:]))
            return top / sum(c * c for c in u)

        energy = rayleigh(v)
        for _ in range(2):               # inverse iteration, shifted
            pivot, rhs = [d[0] - energy], [v[0]]
            for i in range(1, n):
                factor = t / pivot[-1]
                pivot.append(d[i] - energy - t * factor)
                rhs.append(v[i] + factor * rhs[-1])
            u = [mp.mpf(0)] * n
            u[-1] = rhs[-1] / pivot[-1]
            for i in range(n - 2, -1, -1):
                u[i] = (rhs[i] + t * u[i + 1]) / pivot[i]
            norm = mp.sqrt(sum(c * c for c in u))
            v = [c / norm for c in u]
            energy = rayleigh(v)
        lowest.append(energy)
    return (lowest[1] - lowest[0]) / 2


mp.mp.dps = 60
# A light particle has a resolvable doublet: test the transition law on it.
light = parity_levels(1.0)
light_gamma = (light[1][0] - light[0][0]) / 2
_, potential, hop = well_grid(1.0, 1000)
full_line = eigh_tridiagonal(
    np.concatenate([potential[::-1], potential]) + 2 * hop,
    np.full(1999, -hop), eigvals_only=True, select="i", select_range=(0, 1))
assert abs((full_line[1] - full_line[0]) / (2 * light_gamma) - 1) < 1e-3
assert abs(float(precise_tunnelling(1.0, 1000)) / light_gamma - 1) < 1e-3
q01_squared = light[2][0, 0]**2
light_J = 2 * light_gamma
light_kTc = brentq(lambda kT: light_J / q01_squared
                   * static_response(light, kT) - 1,
                   0.1 * light_gamma, 10 * light_gamma)
light_formula = critical_kT(light_gamma, light_J)
assert abs(light_kTc / light_formula - 1) < 0.01
for factor in (0.01, 0.1, 1.0, 10.0):
    assert (0.9 * light_gamma / q01_squared
            * static_response(light, factor * light_gamma)) < 1

# Hafnia-like heavy cell.
cell_gamma = precise_tunnelling(CELL_MASS, 1500)
coarse_gamma = precise_tunnelling(CELL_MASS, 1000)
assert cell_gamma > 0
assert abs(mp.log10(cell_gamma / coarse_gamma)) < 0.05
heavy = parity_levels(CELL_MASS)

J = 60.0                                 # meV, rough
full_kTc = brentq(lambda kT: J * static_response(heavy, kT) - 1, 15, 100)


def boltzmann(q):
    return np.exp(-BARRIER * (1 - q * q)**2 / full_kTc)


classical = (quad(lambda q: q * q * boltzmann(q), 0, 2)[0]
             / quad(boltzmann, 0, 2)[0] / full_kTc)
assert abs(static_response(heavy, full_kTc) / classical - 1) < 0.03
all_levels = np.concatenate(heavy[:2])
weights = np.exp(-(all_levels - all_levels.min()) / full_kTc)
doublet_share = (weights[0] + weights[len(heavy[0])]) / weights.sum()
next_gap = heavy[0][1] - heavy[0][0]

# ---------- fluctuations: correlation sum on a tree ----------
bonds = [(0, 1), (0, 2), (0, 3), (1, 4), (1, 5),
         (2, 6), (2, 7), (3, 8), (3, 9)]
spins = np.array(list(itertools.product([-1, 1], repeat=10)))
pair_strength = 0.37
tree_weight = np.exp(pair_strength * sum(spins[:, a] * spins[:, b]
                                       for a, b in bonds))
correlation_sum = (tree_weight @ (spins[:, 0] * spins.sum(axis=1))
                   / tree_weight.sum())
t_pair = np.tanh(pair_strength)
assert abs(correlation_sum - (1 + 3 * t_pair + 6 * t_pair**2)) < 1e-10
neighbours = 6
tree_kTc = J / neighbours / np.arctanh(1 / (neighbours - 1))

# ---------- depolarizing field at shorted electrodes ----------
P_SAT = 50.0                             # uC/cm2, rough
CELL_VOLUME = 0.13                       # nm3, rough
FILM, LAYER = 10.0, 0.1                  # nm; layer is the total of both sides
EPS_FILM, EPS_LAYER = 20.0, 10.0         # background and layer permittivity
P_SI = P_SAT * 0.01
dipole = P_SI * CELL_VOLUME * 1e-27      # C m
ratio = LAYER / EPS_LAYER
field = P_SI * ratio / (const.epsilon_0 * (FILM + EPS_FILM * ratio))
solved = np.linalg.solve(
    [[const.epsilon_0 * EPS_FILM, -const.epsilon_0 * EPS_LAYER],
     [FILM, LAYER]], [-P_SI, 0])
assert abs(solved[0] / -field - 1) < 1e-10
depolarizing_energy = dipole * field / MEV
shorted_J = J - depolarizing_energy

# ---------- report ----------
print(f"J = {J:.1f} meV; saturation P = {P_SAT:.1f} uC/cm2")
print(f"kT at 300 K = {300 * K_B:.2f} meV")
print("Scan of Gamma at fixed J:")
for gamma in (0.0, 15.0, 30.0, 45.0, 57.0, 60.0, 66.0):
    kTc = critical_kT(gamma, J)
    label = f"Tc = {kTc / K_B:.1f} K" if kTc > 0 else "no transition"
    print(f" Gamma {gamma:.0f} meV: {label}, m(0 K) = {order(gamma, J, 0):.4f},"
          f" P(300 K) = {P_SAT * order(gamma, J, 300 * K_B):.2f} uC/cm2")
gamma = 30.0
kTc = critical_kT(gamma, J)
print(f"Gamma = {gamma:.0f} meV: Gamma/J = {gamma / J:.4f}")
print(f" artanh(Gamma/J) = {np.arctanh(gamma / J):.5f}")
print(f" kTc = {kTc:.3f} meV")
print(f" r(300 K) = {bloch_length(J, 300 * K_B):.5f}")
print(f" m(300 K) = {order(gamma, J, 300 * K_B):.5f}")
A, B = landau_coefficients(gamma, J, 600 * K_B)
print(f" Landau at 600 K: A = {A:.3f} meV, B = {B:.3f} meV")
print(f" m(600 K): Landau {np.sqrt(-A / B):.4f},"
      f" full mean field {order(gamma, J, 600 * K_B):.4f}")
print("Clusters with all pairs coupled, J = 1 (no unit):")
for g, kT, finite, limit, formula in cluster_report:
    print(f" Gamma {g}, kT {kT}: m^2 N=200 {finite:.4f},"
          f" extrapolated {limit:.4f}, formula {formula:.4f}")
print("Light test particle, 1 u, in the same double well:")
print(f" Gamma = {light_gamma:.4f} meV, effective J = {light_J:.4f} meV")
print(f" kTc: all levels {light_kTc:.4f} meV, formula {light_formula:.4f} meV")
print("Rough hafnia-like cell:")
print(f" barrier {BARRIER:.0f} meV, a = {HALF_DISTANCE} nm,"
      f" mass {CELL_MASS:.0f} u")
print(f" Gamma = {mp.nstr(cell_gamma, 2)} meV")
print(f" relative fall of Tc, lowest doublet only ="
      f" {mp.nstr((cell_gamma / J)**2 / 3, 2)}")
print(f" Gamma for a 1 % fall of Tc ="
      f" {brentq(lambda g: critical_kT(g, J) / J - 0.99, 1, 30):.2f} meV")
print("Neglected effects, each alone:")
print(f" two-level Tc at Gamma = 0: {J / K_B:.1f} K")
print(f" gap to next doublet = {next_gap:.2f} meV")
print(f" Tc with all well levels = {full_kTc / K_B:.1f} K")
print(f" lowest-doublet share at that Tc = {doublet_share:.3f}")
print(f" Tc with 6-neighbour tree fluctuations = {tree_kTc / K_B:.1f} K")
print(f" film {FILM:.0f} nm, layers {LAYER} nm in total")
print(f" permittivity: film background {EPS_FILM:.0f}, layers {EPS_LAYER:.0f}")
print(f" cell volume = {CELL_VOLUME} nm3,"
      f" dipole = {dipole / const.e * 1e9:.3f} e nm")
print(f" depolarizing field at m = 1: {field * 1e-8:.3f} MV/cm")
print(f" coupling lost = {depolarizing_energy:.2f} meV")
print(f" Tc with depolarizing field = {max(shorted_J, 0) / K_B:.1f} K")
print("no test failed")
```

Running it gives:

```
J = 60.0 meV; saturation P = 50.0 uC/cm2
kT at 300 K = 25.85 meV
Scan of Gamma at fixed J:
 Gamma 0 meV: Tc = 696.3 K, m(0 K) = 1.0000, P(300 K) = 48.95 uC/cm2
 Gamma 15 meV: Tc = 681.5 K, m(0 K) = 0.9682, P(300 K) = 47.33 uC/cm2
 Gamma 30 meV: Tc = 633.8 K, m(0 K) = 0.8660, P(300 K) = 42.08 uC/cm2
 Gamma 45 meV: Tc = 536.7 K, m(0 K) = 0.6614, P(300 K) = 31.46 uC/cm2
 Gamma 57 meV: Tc = 361.1 K, m(0 K) = 0.3122, P(300 K) = 11.82 uC/cm2
 Gamma 60 meV: no transition, m(0 K) = 0.0000, P(300 K) = 0.00 uC/cm2
 Gamma 66 meV: no transition, m(0 K) = 0.0000, P(300 K) = 0.00 uC/cm2
Gamma = 30 meV: Gamma/J = 0.5000
 artanh(Gamma/J) = 0.54931
 kTc = 54.614 meV
 r(300 K) = 0.97897
 m(300 K) = 0.84165
 Landau at 600 K: A = -2.740 meV, B = 24.290 meV
 m(600 K): Landau 0.3358, full mean field 0.3451
Clusters with all pairs coupled, J = 1 (no unit):
 Gamma 0.5, kT 0.4: m^2 N=200 0.7188, extrapolated 0.7216, formula 0.7215
 Gamma 0.5, kT 1.3: m^2 N=200 0.0173, extrapolated 0.0013, formula 0.0000
 Gamma 1.5, kT 0.1: m^2 N=200 0.0086, extrapolated 0.0002, formula 0.0000
Light test particle, 1 u, in the same double well:
 Gamma = 0.2295 meV, effective J = 0.4590 meV
 kTc: all levels 0.4179 meV, formula 0.4178 meV
Rough hafnia-like cell:
 barrier 300 meV, a = 0.05 nm, mass 64 u
 Gamma = 4.9e-26 meV
 relative fall of Tc, lowest doublet only = 2.2e-55
 Gamma for a 1 % fall of Tc = 10.35 meV
Neglected effects, each alone:
 two-level Tc at Gamma = 0: 696.3 K
 gap to next doublet = 24.64 meV
 Tc with all well levels = 654.6 K
 lowest-doublet share at that Tc = 0.342
 Tc with 6-neighbour tree fluctuations = 572.4 K
 film 10 nm, layers 0.1 nm in total
 permittivity: film background 20, layers 10
 cell volume = 0.13 nm3, dipole = 0.406 e nm
 depolarizing field at m = 1: 0.554 MV/cm
 coupling lost = 22.46 meV
 Tc with depolarizing field = 435.6 K
no test failed
```
